# Hall conductivity from skew scattering without a magnetic field: test program

```python
# Result under test: for electrons (charge -e) on an isotropic Fermi circle,
# with rate density w(phi)/(2 pi) for turning counterclockwise by phi,
#   lambda_1 = mean over phi of w(phi)*(1 - exp(-i phi)) = gamma + i*Omega,
#   sigma_xx + i*sigma_yx = (n e^2/m) / conj(lambda_1)   at zero magnetic field.
# A nonzero Omega needs a first sine harmonic in w, not merely a non-even w.
# Symbols: n sheet density, m = hbar*k_F/v_F, n_i scatterer density,
# delta_l partial-wave phase shifts, f(phi) scattering amplitude in 2D.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import jv, yv

N_ANGLE = 48
theta = 2 * np.pi * np.arange(N_ANGLE) / N_ANGLE


def harmonic_eigenvalue(w, harmonic=1):
    """Collision eigenvalue from its defining angular average."""
    return np.mean(w(theta) * (1 - np.exp(-1j * harmonic * theta)))


def collision_matrix(w):
    """Gain minus loss on the ring; column = initial, row = final angle."""
    gain = w(theta[:, None] - theta[None, :]) / N_ANGLE
    return gain - np.diag(gain.sum(axis=0))


def boltzmann_tensor(collisions, power=2, temperature=0.02):
    """Conductivity tensor / density, by solving the kinetic equation.
    Units hbar = e = k_F = v_F = 1, band energy k**power/power."""
    step = 0.004
    k = (np.arange(450) + 0.5) * step
    kx = k[None, :] * np.cos(theta)[:, None]
    ky = k[None, :] * np.sin(theta)[:, None]

    def fermi(px, py):
        energy = np.hypot(px, py)**power / power
        return 0.5 * (1 - np.tanh((energy - 1 / power) / (2 * temperature)))

    h = 1e-4
    grad_x = (fermi(kx + h, ky) - fermi(kx - h, ky)) / (2 * h)
    grad_y = (fermi(kx, ky + h) - fermi(kx, ky - h)) / (2 * h)
    cell = k[None, :] * step * (2 * np.pi / N_ANGLE) / (4 * np.pi**2)
    density = np.sum(cell * fermi(kx, ky))
    speed = k[None, :]**(power - 1)
    vx = speed * np.cos(theta)[:, None]
    vy = speed * np.sin(theta)[:, None]
    # The added constant matrix fixes zero net particle number in g.
    solvable = collisions - np.ones((N_ANGLE, N_ANGLE)) / N_ANGLE
    tensor = np.zeros((2, 2))
    for column, gradient in enumerate((grad_x, grad_y)):
        g = np.linalg.solve(solvable, -gradient)
        tensor[0, column] = -np.sum(cell * vx * g)
        tensor[1, column] = -np.sum(cell * vy * g)
    return tensor / density


def tensor_from_eigenvalue(lam):
    s = 1 / np.conj(lam)
    return np.array([[s.real, -s.imag], [s.imag, s.real]])


def partial_amplitudes(shifts):
    return {l: np.exp(1j * d) * np.sin(d) for l, d in shifts.items()}


def reduced_rate(shifts):
    """w(phi) in units of n_i*hbar/m: 2 pi k |f|^2 = 4 |sum a_l e^(il phi)|^2."""
    a = partial_amplitudes(shifts)
    return lambda phi: 4 * abs(sum(a[l] * np.exp(1j * l * phi) for l in a))**2


def phase_shift_eigenvalue(shifts):
    """gamma + i*Omega in units of n_i*hbar/m from the phase-shift sums."""
    d = [shifts.get(l, 0.0) for l in range(-3, 4)]
    pairs = list(zip(d[:-1], d[1:]))
    gamma = 2 * sum(np.sin(b - a)**2 for a, b in pairs)
    omega = -4 * sum(np.sin(b) * np.sin(a) * np.sin(b - a) for a, b in pairs)
    return gamma + 1j * omega


shifts = {-1: 0.15, 0: 0.80, 1: 0.25}
w_skew = reduced_rate(shifts)
C_skew = collision_matrix(w_skew)
lam = phase_shift_eigenvalue(shifts)

# Amplitude normalization from the wave itself, far from the scatterer.
kr = 2.0e4
scattered = 0
for l, d in shifts.items():
    distorted = np.exp(1j*d) * (np.cos(d)*jv(l, kr) - np.sin(d)*yv(l, kr))
    scattered = scattered + 1j**l * (distorted - jv(l, kr)) * np.exp(1j*l*theta)
# Remaining error is of order 1/kr.
assert np.allclose(2*np.pi*kr*abs(scattered)**2, w_skew(theta), rtol=1e-3)

# Eigenvalue: phase-shift sums, angular average and matrix action agree.
assert abs(harmonic_eigenvalue(w_skew) - lam) < 1e-12
wave = np.exp(1j * theta)
assert np.allclose(-C_skew @ wave, lam * wave, atol=1e-12)
assert np.allclose(C_skew @ np.ones(N_ANGLE), 0, atol=1e-12)

# Full kinetic solution against the conductivity formula.
tensor = boltzmann_tensor(C_skew)
predicted = tensor_from_eigenvalue(lam)
tensor_error = np.max(abs(tensor - predicted)) / predicted[0, 0]
assert tensor_error < 2e-5
resistivity = np.linalg.inv(tensor)
assert abs(resistivity[0, 0] - lam.real) < 1e-4
assert abs(resistivity[1, 0] + lam.imag) < 1e-4
# Linear band: same law with m = hbar*k_F/v_F, up to (k_B T/E_F)^2 terms.
linear_band = boltzmann_tensor(C_skew, power=1)
assert np.max(abs(linear_band - predicted)) / predicted[0, 0] < 5e-3

# A non-even rate with no first sine harmonic gives no Hall response.
w_second = lambda phi: 1 + 0.5 * np.sin(2 * phi)
second_tensor = boltzmann_tensor(collision_matrix(w_second))
assert np.max(abs(w_second(theta) - w_second(-theta))) > 0.9
assert abs(second_tensor[1, 0] / second_tensor[0, 0]) < 1e-9

# Partner species with mirrored turning angles cancels the charge Hall current.
partner = boltzmann_tensor(collision_matrix(lambda phi: w_skew(-phi)))
assert abs(partner[1, 0] + tensor[1, 0]) < 1e-9
assert abs(partner[0, 0] - tensor[0, 0]) < 1e-9

# Free decay: the mean velocity rotates at Omega and shrinks at gamma.
t = 0.7
evolved = expm(C_skew * t) @ (1 + 0.3 * np.cos(theta))
mean_velocity = np.mean(evolved * wave) / 0.15
assert abs(mean_velocity - np.exp((-lam.real + 1j*lam.imag) * t)) < 1e-10

# Magnetic field with an even rate of equal gamma gives the same tensor.
w_even = lambda phi: 0.5 * (w_skew(phi) + w_skew(-phi))
modes = np.fft.fftfreq(N_ANGLE, 1 / N_ANGLE)
modes[N_ANGLE // 2] = 0
derivative = np.fft.ifft(1j * modes[:, None]
                         * np.fft.fft(np.eye(N_ANGLE), axis=0), axis=0).real
turn_rate = -np.cross([1.0, 0.0, 0.0], [0.0, 0.0, lam.imag])[1]
magnetic = boltzmann_tensor(collision_matrix(w_even) - turn_rate * derivative)
assert np.max(abs(magnetic - tensor)) < 1e-8
lam2 = harmonic_eigenvalue(w_skew, 2)
assert abs(lam2.imag / lam.imag - 2) > 0.5

# Weak scattering: gamma is second order and Omega third order.
weak = [harmonic_eigenvalue(reduced_rate({l: s*d for l, d in shifts.items()}))
        for s in (0.01, 0.02)]
gamma_growth = weak[1].real / weak[0].real
omega_growth = weak[1].imag / weak[0].imag
assert abs(gamma_growth - 4) < 0.02 and abs(omega_growth - 8) < 0.04

# Worked example: round parameters for a spin-polarized electron layer.
e, hbar, kB = const.e, const.hbar, const.k
mass_ratio, n, n_i, T = 0.08, 5e15, 4e15, 4.0
m = mass_ratio * const.m_e
kF = np.sqrt(4 * np.pi * n)
vF = hbar * kF / m
EF = (hbar * kF)**2 / (2 * m)
rate_unit = n_i * hbar / m
gamma, Omega = lam.real * rate_unit, lam.imag * rate_unit
tau = 1 / gamma
path = vF * tau
sigma = n * e**2 / m / (gamma - 1j * Omega)
quantum = e**2 / const.h
rho_xx, rho_yx = m * gamma / (n * e**2), -m * Omega / (n * e**2)
B_eq = m * Omega / e
assert np.isclose((1 / sigma).real, rho_xx)
assert np.isclose(n*e**2*tau/m, quantum * kF * path / 2)

# Rough estimates of neglected effects; mass and full polarization are assumed.
# Coherence between collisions follows the total collision rate, not gamma:
# the path is then about one Fermi wavelength and 1/(k_F path) about 0.15.
# The collisional level width, about 9 meV, nearly equals the 10 meV gap to the
# minority band, so a gap of many kT does not by itself secure full polarization.
# The Berry estimate uses the band-edge curvature for all filled states, which
# puts it on the high side.
splitting = 0.040 * e
well_width = 10e-9
spin_orbit_area = 1.0e-18
lattice, iron_fraction, moment = 0.606e-9, 0.05, 5.0
field = 100.0
berry_sigma = 2 * spin_orbit_area * n * e**2 / hbar
magnetization = (4 / lattice**3 * iron_fraction * moment
                 * const.physical_constants['Bohr magneton'][0])
own_field = const.mu_0 * magnetization
subband_gap = 3 * (np.pi * hbar / well_width)**2 / (2 * m)
assert EF < splitting and EF < subband_gap


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("effective mass / electron mass", mass_ratio)
show("electron sheet density", n * 1e-4, "cm^-2")
show("scatterer sheet density", n_i * 1e-4, "cm^-2")
show("temperature", T, "K")
for l in (-1, 0, 1):
    show(f"phase shift delta_{l}", shifts[l], "rad")
show("Fermi wave number", kF * 1e-9, "nm^-1")
show("Fermi velocity", vF, "m/s")
show("Fermi energy", EF / e * 1e3, "meV")
show("rate unit n_i*hbar/m", rate_unit * 1e-12, "ps^-1")
show("w(+90 deg) in rate units", w_skew(np.pi / 2))
show("w(-90 deg) in rate units", w_skew(-np.pi / 2))
show("Re lambda_1 in rate units", lam.real)
show("Im lambda_1 in rate units", lam.imag)
show("Im lambda_2 in rate units", lam2.imag)
show("gamma", gamma * 1e-12, "ps^-1")
show("Omega", Omega * 1e-12, "ps^-1")
show("transport time 1/gamma", tau * 1e12, "ps")
show("mean free path v_F/gamma", path * 1e9, "nm")
show("mobility e/(m gamma)", e * tau / m * 1e4, "cm^2/Vs")
show("sigma_xx", sigma.real * 1e3, "mS")
show("sigma_yx", sigma.imag * 1e3, "mS")
show("sigma_xx in e^2/h", sigma.real / quantum)
show("sigma_yx in e^2/h", sigma.imag / quantum)
show("Hall angle", np.degrees(np.arctan(Omega / gamma)), "deg")
show("rho_xx", rho_xx, "ohm per square")
show("rho_yx", rho_yx, "ohm")
show("Hall voltage size at 1 uA", abs(rho_yx) * 1e-6 * 1e3, "mV")
show("equivalent magnetic field", B_eq, "T")
show("kinetic solution vs formula, relative error", tensor_error, "", 2)
show("Hall ratio for 1+0.5 sin(2 phi)",
     abs(second_tensor[1, 0] / second_tensor[0, 0]), "", 2)
show("gamma growth when weak shifts double", gamma_growth)
show("Omega growth when weak shifts double", omega_growth)
show("rough exchange splitting", splitting / e * 1e3, "meV", 2)
show("rough well width", well_width * 1e9, "nm", 2)
show("rough spin-orbit area", spin_orbit_area * 1e18, "nm^2", 2)
show("rough iron fraction", iron_fraction, "", 2)
show("Berry-curvature current / sigma_yx", berry_sigma / sigma.imag, "", 2)
show("own field mu0*M, upper bound", own_field * 1e3, "mT", 2)
show("own field / equivalent field", own_field / B_eq, "", 2)
show("inverse transport path 1/(k_F path)", 1 / (kF * path), "", 2)
show("thermal smearing (pi^2/3)(kT/E_F)^2",
     np.pi**2 / 3 * (kB * T / EF)**2, "", 2)
show("minority band edge above E_F, in kT, without level broadening", (splitting - EF)/(kB*T), "", 2)
show("second subband spacing", subband_gap / e * 1e3, "meV", 3)
show("applied field for heating estimate", field / 100, "V/cm", 2)
show("energy gain per free path / kT", e * field * path / (kB*T), "", 2)
print("verified")
```

Output:

```
effective mass / electron mass: 0.08
electron sheet density: 5e+11 cm^-2
scatterer sheet density: 4e+11 cm^-2
temperature: 4 K
phase shift delta_-1: 0.15 rad
phase shift delta_0: 0.8 rad
phase shift delta_1: 0.25 rad
Fermi wave number: 0.2507 nm^-1
Fermi velocity: 3.627e+05 m/s
Fermi energy: 29.92 meV
rate unit n_i*hbar/m: 5.788 ps^-1
w(+90 deg) in rate units: 2.321
w(-90 deg) in rate units: 1.875
Re lambda_1 in rate units: 1.446
Im lambda_1 in rate units: 0.1116
Im lambda_2 in rate units: -0.01476
gamma: 8.37 ps^-1
Omega: 0.6457 ps^-1
transport time 1/gamma: 0.1195 ps
mean free path v_F/gamma: 43.34 nm
mobility e/(m gamma): 2627 cm^2/Vs
sigma_xx: 0.2092 mS
sigma_yx: 0.01614 mS
sigma_xx in e^2/h: 5.399
sigma_yx in e^2/h: 0.4166
Hall angle: 4.411 deg
rho_xx: 4752 ohm per square
rho_yx: -366.6 ohm
Hall voltage size at 1 uA: 0.3666 mV
equivalent magnetic field: 0.2937 T
kinetic solution vs formula, relative error: 1.3e-06
Hall ratio for 1+0.5 sin(2 phi): 5.1e-15
gamma growth when weak shifts double: 4
Omega growth when weak shifts double: 8
rough exchange splitting: 40 meV
rough well width: 10 nm
rough spin-orbit area: 1 nm^2
rough iron fraction: 0.05
Berry-curvature current / sigma_yx: 0.15
own field mu0*M, upper bound: 52 mT
own field / equivalent field: 0.18
inverse transport path 1/(k_F path): 0.092
thermal smearing (pi^2/3)(kT/E_F)^2: 0.00044
minority band edge above E_F, in kT, without level broadening: 29
second subband spacing: 141 meV
applied field for heating estimate: 1 V/cm
energy gain per free path / kT: 0.013
verified
```
